# Why a Precessing Ferrimagnetic Wall Moves Fastest Near Angular-Momentum Compensation

**Q.** A ferrimagnet has two opposed sublattices. At one temperature their magnetizations cancel. Surely that is where a domain wall should be fastest, since it then behaves like a wall in an antiferromagnet?

**A.** Ask first what pushes the wall. Let the sublattices have magnetizations $M_1,M_2>0$ and put $M=M_1-M_2$. A field $B$ along the easy axis $z$ gives the two domains energy densities $-MB$ and $+MB$. The pressure on the wall is the difference, $2MB$. At magnetization compensation, $T_M$, it vanishes, and a field cannot drive the wall at all.

**Q.** Then the wall should simply speed up as $M$ grows. Why would another temperature matter?

**A.** Because the wall also carries angular momentum, which need not cancel where the magnetization does. The sublattices have gyromagnetic ratios $\gamma_i>0$ and spin densities $s_i=M_i/\gamma_i$. With unit vectors $\mathbf m_i$ and Gilbert dampings $\alpha_i$, each obeys

$$\dot{\mathbf m}_i=-\gamma_i\mathbf m_i\times\mathbf B_i+\alpha_i\mathbf m_i\times\dot{\mathbf m}_i,\qquad \mathbf B_i=-\frac1{M_i}\frac{\delta E}{\delta\mathbf m_i}.$$

Multiplying by $s_i$ removes $\gamma_i$ and $M_i$ from the torque:

$$s_i\dot{\mathbf m}_i=\mathbf m_i\times\frac{\delta E}{\delta\mathbf m_i}+\alpha_is_i\mathbf m_i\times\dot{\mathbf m}_i.$$

I use SI units, and energies are per volume.

**Q.** The exchange between the sublattices is much larger than anything the field does. Where does it go?

**A.** Write it as $J\mathbf m_1\cdot\mathbf m_2$ with $J>0$. Its torques are $J\mathbf m_1\times\mathbf m_2$ and $J\mathbf m_2\times\mathbf m_1$, so they cancel when the two equations are added. What exchange does do is hold the sublattices nearly antiparallel. To leading order in $1/J$, set $\mathbf m_1=\mathbf n$ and $\mathbf m_2=-\mathbf n$. Three things follow.

- The left side becomes $s_1\dot{\mathbf n}-s_2\dot{\mathbf n}$.
- By the chain rule $\delta E/\delta\mathbf n=\delta E/\delta\mathbf m_1-\delta E/\delta\mathbf m_2$, so the torques add up to $\mathbf n\times\delta E/\delta\mathbf n$.
- In the second damping term the two minus signs cancel: $(-\mathbf n)\times(-\dot{\mathbf n})=\mathbf n\times\dot{\mathbf n}$.

Hence

$$\delta\,\dot{\mathbf n}=\mathbf n\times\frac{\delta E}{\delta\mathbf n}+S\,\mathbf n\times\dot{\mathbf n},\qquad \delta=s_1-s_2,\quad S=\alpha_1s_1+\alpha_2s_2 .$$

Spin densities subtract, but damping adds. (A $\delta$ standing alone is the net spin density; in $\delta E/\delta\mathbf n$ it marks a functional derivative.)

**Q.** Now you will assume a rigid wall, I suppose.

**A.** I will try one and see whether it satisfies the equation at every point. Let $\theta$ be the angle of $\mathbf n$ from $z$ and $\varphi$ its azimuth. With exchange stiffness $A$ and uniaxial anisotropy $K$,

$$E=A|\mathbf n'|^2+K\sin^2\theta-MB\cos\theta .$$

Nothing here fixes $\varphi$; this is what "freely precessing" means. Try

$$\cos\theta=-\tanh u,\quad \sin\theta=\operatorname{sech}u,\quad u=\frac{x-Vt}{\lambda},\quad \varphi=\Omega t,\quad \lambda=\sqrt{A/K}.$$

The up domain is on the left, so $V>0$ enlarges it. Differentiating $\cos\theta$ gives $-\sin\theta\,\theta'=-\operatorname{sech}^2u/\lambda$. Therefore $\theta'=\sin\theta/\lambda$, and then $\theta''=\sin\theta\cos\theta/\lambda^2$.

For uniform $\varphi$ the energy gradient, taken perpendicular to $\mathbf n$, points along $\mathbf e_\theta$ with size

$$-2A\theta''+2K\sin\theta\cos\theta+MB\sin\theta=MB\sin\theta,$$

because $A/\lambda^2=K$ cancels the first two terms. The rate of change is $\dot{\mathbf n}=\dot\theta\,\mathbf e_\theta+\Omega\sin\theta\,\mathbf e_\varphi$ with $\dot\theta=-V\sin\theta/\lambda$.

Now use $\mathbf n\times\mathbf e_\theta=\mathbf e_\varphi$ and $\mathbf n\times\mathbf e_\varphi=-\mathbf e_\theta$. The $\mathbf e_\theta$ component is $\delta\dot\theta=-S\Omega\sin\theta$, and the $\mathbf e_\varphi$ component is $\delta\Omega\sin\theta=MB\sin\theta+S\dot\theta$. In both, $\sin\theta$ divides out:

$$\frac{\delta V}{\lambda}=S\Omega,\qquad \delta\Omega=MB-\frac{SV}{\lambda}.$$

No position dependence is left, so the trial wall solves the reduced equation exactly. Insert $\Omega=\delta V/(S\lambda)$ in the second relation:

$$\frac{V}{\lambda}\,\frac{\delta^2+S^2}{S}=MB .$$

The velocity and precession rate are therefore

$$\boxed{V=\frac{\lambda MB\,S}{S^2+\delta^2}},\qquad \Omega=\frac{\delta\,MB}{S^2+\delta^2}.$$

**Q.** I can follow the algebra, but why should precession slow the wall?

**A.** Integrate the balances over the wall. Advancing it reverses net spin at the rate $2\delta V$ per unit area. The field along $z$ and the uniaxial anisotropy exert no torque about $z$, so damping must take up this angular momentum. Since $\int\sin^2\theta\,dx=2\lambda$, the balance is $2\delta V=2\lambda S\Omega$. Unless $\delta=0$, the wall has to rotate in order to move.

The field supplies power $2MBV$, and damping dissipates $S\int|\dot{\mathbf n}|^2dx$. With $\int\theta'^2dx=2/\lambda$,

$$2MBV=\frac{2SV^2}{\lambda}+2S\lambda\Omega^2 .$$

The last term is the power spent on rotation. At $\delta=0$, the angular-momentum compensation temperature $T_A$, it vanishes and $V=\lambda MB/S$. For $|\delta|\gg S$ rotation takes nearly all the power, and $V\simeq\lambda MBS/\delta^2$.

**Q.** So a "freely precessing" wall is fastest when it does not precess?

**A.** Nearly so. It is free to precess at every temperature, but at $T_A$ it has no angular momentum to shed.

**Q.** You imposed antiparallel sublattices. Does the result survive without that?

**A.** I integrated both original equations on a chain, leaving every $\mathbf m_1$ and $\mathbf m_2$ free. In units $A=K=1$ the chain had 120 cells of width 0.25, with $s_1=\gamma_2=1$, $\gamma_1=1.3$, $\alpha_1=0.08$, $\alpha_2=0.12$, $J=60$ and $B=0.1$. A fourth-order Runge–Kutta method with time step 0.01 gave these mean speeds between times 10 and 30:

| $s_2$ | $M$ | $\delta$ | $V$, chain | $V$, formula |
|---|---|---|---|---|
| 0.80 | 0.50 | 0.20 | 0.1230 | 0.1240 |
| 1.00 | 0.30 | 0 | 0.1488 | 0.1500 |
| 1.15 | 0.15 | −0.15 | 0.0463 | 0.0467 |
| 1.30 | 0 | −0.30 | 0.0000 | 0.0000 |
| 1.50 | −0.20 | −0.50 | −0.0162 | −0.0164 |

The wall with $\delta=0$ beats the one with $\delta=0.20$, although its $M$ is smaller. The moving walls are about 0.8% slower than the formula says. The finite cell width $a$ accounts for this. To order $a^2$, replacing $\mathbf n'$ by differences between cells changes the exchange energy by $-(Aa^2/12)\int|\mathbf n''|^2dx$. For a wall of width $\lambda$ this integral is $2/\lambda^3$, so the wall energy is $2A/\lambda+2K\lambda-Aa^2/(6\lambda^3)$. Its minimum lies at a width smaller by the fraction $a^2/(8\lambda^2)=0.8\%$, and $V$ is proportional to the width.

**Q.** Your numerator still contains $M$, which changes with temperature. The maximum cannot sit precisely at $\delta=0$.

**A.** Correct; the claim needs that amendment. Take a path on which $M=M_A+g\delta$, with $M_A>0$, $g>0$, and $S$, $\lambda$, $B$ fixed. Put $x=\delta/S$, $r=gS/M_A$ and $V_A=\lambda M_AB/S$; from here on $x$ is this ratio, unless it is named as a position. Then

$$\frac V{V_A}=\frac{1+rx}{1+x^2}.$$

The derivative vanishes when $r(1+x^2)-2x(1+rx)=0$, that is, $rx^2+2x-r=0$. So

$$x_\pm=\frac{-1\pm\sqrt{1+r^2}}r .$$

At a stationary point the ratio equals the ratio of the derivatives of numerator and denominator, $r/(2x)$. Using $r^2=(\sqrt{1+r^2}-1)(\sqrt{1+r^2}+1)$,

$$\frac{V_\pm}{V_A}=\frac{1\pm\sqrt{1+r^2}}2 .$$

For small $r$ the main peak is at $x_+\simeq r/2$, close to angular-momentum compensation. The other extremum is a weak reversed one, of relative size $r^2/4$, beyond magnetization compensation.

**Q.** What makes $r$ small in a material?

**A.** At $T_A$ both spin densities equal some $s$, so $M_A=(\gamma_1-\gamma_2)s$ and $S=(\alpha_1+\alpha_2)s$. Thus

$$r=g\,\frac{\alpha_1+\alpha_2}{\gamma_1-\gamma_2}.$$

The damping must be small compared with the relative difference of the gyromagnetic ratios, with $g$ setting the scale.

**Q.** And if the gyromagnetic ratios are equal?

**A.** Then the proposition fails. Now $M=\gamma\delta$, both compensations coincide, and

$$V=\gamma\lambda B\,\frac{S\delta}{S^2+\delta^2}.$$

This is zero at compensation. At fixed $S$ it has two opposite extrema, $\pm\gamma\lambda B/2$, at $\delta=\pm S$. Vanishing net spin helps only if some magnetization is left for the field to act on.

**Q.** Put this in kelvin. Experimenters do not turn a knob marked $\delta$.

**A.** At fixed field,

$$\ln V=\ln\frac{\lambda MB}{S}-\ln\!\left(1+\frac{\delta^2}{S^2}\right).$$

Near $T_A$, $|\delta|/S\simeq|T-T_A|/w$, where $w=S/|d\delta/dT|$ is evaluated at $T_A$. For small displacements the last logarithm is $(T-T_A)^2/w^2$. Setting the temperature derivative to zero gives

$$T_{\rm peak}-T_A\simeq\frac{w^2}{2}\,\frac{d}{dT}\ln\frac{\lambda M}{S}\bigg|_{T_A}.$$

If the prefactor varies little across the peak, half height is at $|\delta|=S$, and the full width is $2w$.

**Q.** Show me numbers for a plausible film.

**A.** Take rough values in the regime of GdFeCo: $g$ factors 2.2 for the transition-metal sublattice and 2.0 for gadolinium, both dampings 0.007, $A=4.5$ pJ/m and $K=20$ kJ/m³. Then $\lambda=15$ nm; I keep this width and the dampings fixed as the temperature changes. Let the field be 50 mT. The model magnetizations, with $\tau=1-T/(500\ \mathrm K)$, are

$$M_1=420\,\tau^{0.4}\ \mathrm{kA/m},\qquad M_2=500\,\tau^{0.7}\ \mathrm{kA/m}.$$

Magnetization compensation requires $\tau^{0.3}=420/500=0.84$, which gives $T_M=220.4$ K. Since $\gamma_i$ is proportional to the $g$ factor, spin compensation requires $\tau^{0.3}=0.84\times2.0/2.2$, which gives $T_A=296.5$ K. There $M=26.65$ kA/m and $S=2.121\times10^{-8}$ J s/m³, so

$$V_A=\frac{(15\times10^{-9})(26.65\times10^3)(0.050)}{2.121\times10^{-8}}\simeq942\ \mathrm{m/s}.$$

The formula gives, at other temperatures:

| $T$ (K) | $M$ (kA/m) | $\delta/S$ | $V$ (m/s) | $\Omega/2\pi$ (GHz) |
|---|---|---|---|---|
| 220.4 | 0 | −6.8 | 0 | 0 |
| 270.0 | 17.5 | −2.6 | 74 | −2.0 |
| 296.5 | 26.7 | 0 | 942 | 0 |
| 310.0 | 31.2 | 1.5 | 362 | 5.7 |
| 350.0 | 44.2 | 6.5 | 42 | 2.9 |

From 296.5 to 350 K the driving pressure rises by two thirds, yet the speed falls by a factor of 22. The precession reverses its sense at $T_A$.

**Q.** And the true peak?

**A.** Here $w=9.50$ K, and the logarithmic slope is 0.01548 K⁻¹. The predicted shift is $\tfrac12(9.50)^2(0.01548)=0.70$ K. A numerical maximization of $V(T)$ gives 0.69 K, with a peak of 947 m/s, or a mobility of 19 km/s per tesla. The full width at half maximum is 19 K. The peak is thus far closer to $T_A$ than to $T_M$, which is 77 K away. There is also a reversed extremum of −5 m/s near 114 K.

Setting both $g$ factors to 2.2, with all other inputs held fixed, removes the central peak. The extrema are then −73 m/s at 207 K and +73 m/s at 233 K, on either side of the common compensation point.

**Q.** A real wall prefers some azimuth. Does that not stop your free precession?

**A.** It can. Add $K_dn_x^2=K_d\sin^2\theta\cos^2\varphi$. Its azimuthal gradient is $-K_d\sin\theta\sin2\varphi\,\mathbf e_\varphi$, and the cross product with $\mathbf n$ turns this into $+K_d\sin\theta\sin2\varphi\,\mathbf e_\theta$. The first wall relation becomes

$$S\Omega=\frac{\delta V}\lambda+K_d\sin2\varphi .$$

If $K_d\ll K$, the change in wall width is small and the second relation stands. A locked wall has $\Omega=0$, hence $V=\lambda MB/S$. Since $|\sin2\varphi|\le1$, locking requires $|\delta|MB/S\le K_d$.

On the chain with $s_2=0.8$ this threshold is 0.057. For $K_d=0.12$ the wall locked and moved at 0.281, against 0.284 from the locked formula. For $K_d=0.04$ it kept turning. Its speed averaged 0.156 between times 10 and 30, but this is not the long-run mean: the wall covered only about 0.7 of the half turn after which the anisotropy torque repeats.

**Q.** So locking makes the wall faster?

**A.** By the factor $1+\delta^2/S^2$, at the same $M$, $S$, $\lambda$ and $B$. It also removes the peak at $T_A$ as long as the wall stays locked, because $\lambda MB/S$ has no maximum there. The peak belongs to walls that can precess.

For magnetostatic locking, estimate $K_d=\mu_0NM^2/2$. Treat the wall as an elliptic cylinder of thickness 10 nm and width $\pi\lambda$, so that $N=10/(10+47)=0.175$. Locking then needs $|\delta|/S<\mu_0NM/(2B)=0.059$, which means within about 0.6 K of $T_A$. There it changes the speed by at most 0.3%. The ellipse is a crude stand-in for the wall and overstates $N$ here, so the true window is somewhat narrower. It is still comparable with the 0.7 K shift of the peak, which should not be read as a prediction for a film.

**Q.** What about chiral exchange at an interface?

**A.** That is the more serious restriction. For the density $D(n_zn_x'-n_xn_z')$, inserting the profile gives $D\cos\varphi\,(\tanh^2u\operatorname{sech}u+\operatorname{sech}^3u)/\lambda=D\cos\varphi\operatorname{sech}u/\lambda$. Integrated over position, this is a wall energy $\pi D\cos\varphi$ per area, whose largest torque is $\pi D$. Comparing it with the spin rate $2|\delta|V$ at the locked speed, the wall locks when

$$2|\delta|\,\frac{\lambda MB}{S}<\pi D .$$

To lock it out to $|\delta|=S$ takes, with $V_A$ as the speed, $D\simeq2SV_A/\pi=0.013$ mJ/m². This is a small value for a film next to a heavy metal. The free-precession peak therefore calls for a film with very weak chiral exchange. A finite $D$ does not flatten $V(T)$ in this model: the locked speed $\lambda MB/S$ keeps rising with temperature until the wall unlocks, so the maximum moves to the upper edge of the locked range. At 50 mT the locking condition puts that edge about 3.5 K above $T_A$ for 0.005 mJ/m², 9 K above for 0.013 mJ/m² and 43 K above for 0.1 mJ/m², so a measured speed peak need not mark $T_A$. A larger field raises the tolerable $D$ in proportion, but only while the wall is slow enough to keep its rigid profile.

**Q.** At nearly 1 km/s, can you still neglect the canting of the sublattices?

**A.** At $\delta=0$, write $\mathbf m_1=\mathbf n+\mathbf l$ and $\mathbf m_2=-\mathbf n+\mathbf l$, with small $\mathbf l\perp\mathbf n$. Subtract the two sublattice equations and keep the dominant exchange torque:

$$2s\dot{\mathbf n}=2J\mathbf m_1\times\mathbf m_2=4J\mathbf n\times\mathbf l,\qquad\text{so}\qquad \mathbf l=-\frac{s}{2J}\mathbf n\times\dot{\mathbf n}.$$

In the summed equation the left side is now $2s\dot{\mathbf l}=-\rho\,\mathbf n\times\ddot{\mathbf n}$, with $\rho=s^2/J$. Moved to the right, it adds $\rho\ddot{\mathbf n}$ to the energy gradient. For a wall that does not rotate, this replaces $2A$ by $2A-\rho V^2$. The width shrinks to $\lambda\sqrt{1-V^2/c^2}$, where $c=\sqrt{2A/\rho}$. Put this width in $V=\lambda MB/S$ and solve for $V$:

$$V=\frac{V_0}{\sqrt{1+V_0^2/c^2}},\qquad V_0=\frac{\lambda MB}{S}.$$

With a rough $J=30$ MJ/m³, $c$ is 10.8 km/s, and the loss at $T_A$ is 0.4% of $V_0$.

**Q.** How much of this would I trust in a GdFeCo racetrack?

**A.** The inputs are typical only in order of magnitude, and 0.007 is a low damping. Speeds of roughly 1 km/s in fields of order 0.1 T are realistic for such films near $T_A$. Doubling both dampings, with all else fixed, halves $V_A$, nearly doubles the peak width and nearly quadruples the shift. Real films also pin walls. If the depinning field is 5 mT at $T_A$ and the pinning pressure is constant, a 50 mT field cannot move the wall between about 213 and 228 K; at $T_A$ the drive is reduced by about a tenth, if pinning simply subtracts. Chiral exchange can also change the speed greatly: a wall locked at 310 K would move 3.2 times faster than the table says.

**Q.** Then should I hold the track at $T_A$ and apply a field?

**A.** For a single, freely precessing wall with these parameters, staying within about 8 K of $T_A$ keeps at least half the peak speed. But a uniform field enlarges every favoured domain, so neighbouring walls move in opposite directions. It measures wall mobility well, but it does not shift a row of stored bits; that needs a drive, such as a suitable current torque, which pushes all the walls the same way.

Numerical values quoted here were computed with a short program.
